# Charge balance for silicon avalanche at turn-off of a cascode GaN switch: verification in Python

```python
# Result under test: in a cascode GaN switch with an ideally grounded GaN gate,
# sharp GaN cut-off, negligible inductance between the two transistors and a
# silicon channel that stops conducting before that
# cut-off, the silicon MOSFET avalanches at turn-off if and only if
#   Q_DS(Vk - Va) - Q_DS(u1) > Q_M(Va) - Q_M(Vp),
# and the excess is the avalanche charge.
# Q_DS: charge of the GaN drain-source capacitance; Q_M: charge lifting the
# middle node (silicon output + GaN gate-source + added capacitor);
# Vp: GaN threshold magnitude; Va: silicon avalanche voltage; Vk: peak drain
# voltage; u1: GaN drain-source voltage when the middle node reaches Vp.
# Units: V, A, ns, nF, nC, nH, ohm (these are mutually consistent).
import math
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# Rough typical values, 650 V-class GaN with 30 V-class silicon
VP, VA, BUS, LOAD = 20.0, 34.0, 400.0, 10.0
K_CH = 0.15                       # GaN channel square-law factor, A/V^2
SI_C0, SI_PHI = 1.0, 0.7          # silicon output capacitance: C0, built-in V
GS_ON, GS_OFF = 0.30, 0.08        # GaN gate-source capacitance
DS_LOW, DS_HIGH = 0.15, 0.03      # GaN drain-source, below/above plate voltage
GD_LOW, GD_HIGH = 0.06, 0.005     # GaN drain-gate, likewise
PLATE_V, PLATE_W = 60.0, 8.0      # field-plate depletion voltage and width
C_EXT = 0.05                      # other switch and load, drain to ground
R_AV = 0.05                       # avalanche slope resistance
FREQ_MHZ, RATING = 0.5, 650.0


def c_plate(u, low, high):
    return high + (low - high) / (1 + math.exp((u - PLATE_V) / PLATE_W))


def c_si(v):
    return SI_C0 / math.sqrt(max(1 + v / SI_PHI, 0.1))


def c_gs(v):
    return GS_ON if v < VP else GS_OFF


def q_ds(u):
    soft = np.logaddexp(0, (u - PLATE_V) / PLATE_W)
    soft0 = np.logaddexp(0, -PLATE_V / PLATE_W)
    return float(DS_HIGH * u + (DS_LOW - DS_HIGH) * (u - PLATE_W * (soft - soft0)))


def q_si(v):
    return 2 * SI_C0 * SI_PHI * (math.sqrt(1 + v / SI_PHI) - 1)


def q_gs(v):
    return GS_ON * min(v, VP) + GS_OFF * max(v - VP, 0.0)


def q_m(v, extra=0.0):
    return q_si(v) + q_gs(v) + extra * v


def balance(peak, v, u1, extra=0.0):
    """Charge left over when the middle node is at v and the drain at peak."""
    return q_ds(peak - v) - q_ds(u1) - (q_m(v, extra) - q_m(VP, extra))


def channel(v, u):
    over = VP - v
    if over <= 1e-12:
        return 0.0
    return K_CH * over**2 * math.tanh(2 * u / over)


def on_voltage(current):
    return 0.5 * VP * math.atanh(current / (K_CH * VP**2))


RING_W, RING_T = 2 * math.pi * 0.1, 20.0   # 100 MHz ringing, 20 ns decay


def turn_off(current, bus, extra=0.0, share=1.0, fall=0.0, ind=0.0,
             damp=0.3, ring=0.0, hold=5.0):
    """Integrate node equations; share = part of C_DS left drain-to-source,
    the rest is moved drain-to-ground. fall = silicon current fall time."""
    def rates(t, y, t_hold):
        vd, vs, _, vm, i_l = y
        if ind == 0:
            vm = vs
        u = vd - vs
        i_ch = channel(vs, u)
        i_av = max(0.0, (vm - VA) / R_AV)
        i_si = current * max(0.0, 1 - t / fall) if fall > 0 else 0.0
        cds = share * c_plate(u, DS_LOW, DS_HIGH)
        cdg = (c_plate(vd, GD_LOW, GD_HIGH) + C_EXT
               + (1 - share) * c_plate(vd, DS_LOW, DS_HIGH))
        if ind == 0:
            c_node, out = c_gs(vs) + c_si(vs) + extra, i_av + i_si
        else:
            c_node, out = c_gs(vs), i_l
        if t_hold is None:
            a, b = current - i_ch, i_ch - out
            det = (cds + cdg) * (cds + c_node) - cds**2
            dvd = (a * (cds + c_node) + b * cds) / det
            dvs = (b * (cds + cdg) + a * cds) / det
        else:
            s = t - t_hold
            dvd = ring * math.exp(-s / RING_T) * (
                RING_W * math.cos(RING_W * s) - math.sin(RING_W * s) / RING_T)
            dvs = (i_ch - out + cds * dvd) / (cds + c_node)
        if ind == 0:
            return [dvd, dvs, i_av, dvs, 0.0]
        dvm = (i_l - i_av - i_si) / (c_si(vm) + extra)
        return [dvd, dvs, i_av, dvm, (vs - vm - damp * i_l) / ind]

    def at_bus(t, y, t_hold):
        return y[0] - bus

    def at_pinch(t, y, t_hold):
        return y[1] - VP

    at_bus.terminal, at_bus.direction, at_pinch.direction = True, 1, 1
    opts = dict(method="LSODA", rtol=1e-8, atol=1e-10)
    start = [on_voltage(current), 0.0, 0.0, 0.0, current if ind else 0.0]
    rise = solve_ivp(rates, (0, 200 / current + 10), start, args=(None,),
                     events=[at_bus, at_pinch], **opts)
    assert rise.status == 1, "drain did not reach the bus voltage"
    t1 = rise.t[-1]
    rest = solve_ivp(rates, (t1, t1 + hold), rise.y[:, -1], args=(t1,),
                     max_step=0.2, **opts)
    assert rest.success
    pinched = len(rise.t_events[1]) > 0
    return dict(
        q=rest.y[2, -1], v=rest.y[1, -1], v_min=rest.y[1].min(), t_bus=t1,
        u1=(rise.y_events[1][0][0] - rise.y_events[1][0][1]) if pinched else math.nan,
        t_pinch=rise.t_events[1][0] if pinched else math.nan,
        i_max=max(0.0, (rise.y[3].max() - VA) / R_AV))


# Closed charges against quadrature of the capacitances
for u in (15.0, 70.0, 366.0):
    num = quad(lambda x: c_plate(x, DS_LOW, DS_HIGH), 0, u, points=[min(60.0, u / 2)])[0]
    assert abs(num - q_ds(u)) < 1e-6
for v in (10.0, VA):
    num = quad(lambda x: c_si(x) + c_gs(x), 0, v, points=[min(VP, v / 2)])[0]
    assert abs(num - q_m(v)) < 1e-6

# Avalanche charge from the time integration against the balance, with bounds
need = q_m(VA) - q_m(VP)
supply = q_ds(BUS - VA)
runs = {}
for cur in (0.025, 0.1, 2.0, LOAD, 20.0):
    r = runs[cur] = turn_off(cur, BUS)
    assert abs(r["q"] - balance(BUS, VA, r["u1"])) < 1e-3 * r["q"]
    low = supply - q_ds(on_voltage(cur)) - q_m(VA)
    assert low < r["q"] < supply - need
u1_list = [runs[c]["u1"] for c in sorted(runs)]
assert all(a < b for a, b in zip(u1_list, u1_list[1:]))
ratio = runs[0.1]["u1"] / runs[0.025]["u1"]
assert abs(ratio - 2) < 0.1       # square-root law, capacitances nearly constant
main = runs[LOAD]

# Critical bus voltage: behaviour on both sides
def bus_for(charge):
    return VA + brentq(lambda u: q_ds(u) - charge, 0, 3000)

v_crit = bus_for(need + q_ds(main["u1"]))
v_need = bus_for(need)
v_sure = bus_for(q_m(VA) + q_ds(on_voltage(LOAD)))
below, above = turn_off(LOAD, 0.97 * v_crit), turn_off(LOAD, 1.03 * v_crit)
v_pred = brentq(lambda v: balance(0.97 * v_crit, v, below["u1"]), VP, VA)
assert below["q"] == 0 and abs(below["v"] - v_pred) < 5e-3
assert above["q"] > 0.01
assert abs(above["q"] - balance(1.03 * v_crit, VA, above["u1"])) < 2e-3
assert v_need < v_crit < v_sure
assert turn_off(LOAD, 1.01 * v_sure)["q"] > 0

# Cause: same total drain capacitance, but most of it moved to ground
moved = turn_off(LOAD, BUS, share=0.1)
assert moved["q"] == 0

# Protecting capacitor: enough at the currents tested, given an ideally grounded
# GaN gate and sharp cut-off; a smaller one fails at small current
c_x = (supply - need) / (VA - VP)
for cur in (0.1, LOAD, 20.0):
    assert turn_off(cur, BUS, extra=c_x)["q"] == 0
weak = turn_off(0.1, BUS, extra=0.8 * c_x)
assert weak["q"] > 0

# Ringing drain: the highest peak sets the charge while the node stays above Vp
ring_amp = 40.0
t_pk = math.atan(RING_W * RING_T) / RING_W
v_peak = BUS + ring_amp * math.exp(-t_pk / RING_T) * math.sin(RING_W * t_pk)
ringing = turn_off(LOAD, BUS, ring=ring_amp, hold=60.0)
assert ringing["v_min"] > VP
assert abs(ringing["q"] - balance(v_peak, VA, ringing["u1"])) < 5e-3 * ringing["q"]

# Finite silicon fall time: charge drained after pinch-off would be subtracted, but
# this fall is so short that practically none is, so the subtraction is not tested
fall = 3.0
slow = turn_off(LOAD, BUS, fall=fall)
drained = 0.5 * LOAD * fall * max(0.0, 1 - slow["t_pinch"] / fall)**2
assert abs(slow["q"] - (balance(BUS, VA, slow["u1"]) - drained)) < 5e-3 * slow["q"]

# Further neglected effects
ind_nh = 0.3
coil = turn_off(LOAD, BUS, ind=ind_nh, hold=40.0)
va_hot = VA * (1 + 1e-3 * 100)
q_hot = balance(BUS, va_hot, main["u1"])
leak_ua, off_us = 5.0, 0.5 / FREQ_MHZ
energy = VA * main["q"]

print(f"Threshold magnitude Vp {VP:.0f} V, avalanche voltage Va {VA:.0f} V")
print(f"Bus {BUS:.0f} V, load {LOAD:.0f} A, channel factor {K_CH} A/V^2")
print(f"Silicon C0 {SI_C0*1e3:.0f} pF, built-in {SI_PHI} V")
print(f"GaN gate-source: on {GS_ON*1e3:.0f} pF, off {GS_OFF*1e3:.0f} pF")
print(f"GaN drain-source: low-V {DS_LOW*1e3:.0f} pF, high-V {DS_HIGH*1e3:.0f} pF")
print(f"GaN drain-gate: low-V {GD_LOW*1e3:.0f} pF, high-V {GD_HIGH*1e3:.0f} pF")
print(f"Plate step at {PLATE_V:.0f} V, width {PLATE_W:.0f} V")
print(f"External drain-ground {C_EXT*1e3:.0f} pF, avalanche slope {R_AV} ohm")
print(f"Q_DS(bus-Va) = {supply:.3f} nC")
print(f"Silicon part of Q_M(Va)-Q_M(Vp) = {q_si(VA)-q_si(VP):.3f} nC")
print(f"GaN gate part of Q_M(Va)-Q_M(Vp) = {q_gs(VA)-q_gs(VP):.3f} nC")
print(f"Q_M(Va)-Q_M(Vp) = {need:.3f} nC; Q_M(Va)-Q_M(0) = {q_m(VA):.3f} nC")
print(f"Avalanche charge if u1 = 0: {supply-need:.3f} nC")
for cur in sorted(runs):
    r = runs[cur]
    print(f"I = {cur:g} A: u1 = {r['u1']:.3f} V, Q_DS(u1) = {q_ds(r['u1']):.3f} nC, "
          f"Qa integrated {r['q']:.3f}, balance {balance(BUS, VA, r['u1']):.3f} nC")
print(f"u1 ratio for fourfold current (0.1 A / 0.025 A): {ratio:.3f}")
print(f"On-state GaN voltage u0 at load: {on_voltage(LOAD):.3f} V")
print(f"Node voltage where channel saturation current equals load, Vp-sqrt(I/K): {VP-math.sqrt(LOAD/K_CH):.2f} V")
print(f"Pinch-off at {main['t_pinch']:.2f} ns, bus reached at {main['t_bus']:.2f} ns")
print(f"Peak avalanche current {main['i_max']:.2f} A")
print(f"Avalanche energy {energy:.1f} nJ, power {energy*FREQ_MHZ:.1f} mW at {FREQ_MHZ} MHz")
print(f"Bus voltage: necessary bound {v_need:.1f} V, critical {v_crit:.1f} V, "
      f"sufficient bound {v_sure:.1f} V")
print(f"At 0.97 critical: node {below['v']:.3f} V, predicted {v_pred:.3f} V, Qa {below['q']:.3f} nC")
print(f"At 1.03 critical: Qa {above['q']:.3f} nC")
print(f"90% of C_DS moved to ground: Qa {moved['q']:.3f} nC, node {moved['v']:.2f} V")
print(f"Protecting capacitor C_X = {c_x*1e3:.0f} pF")
print(f"With 0.8 C_X at 0.1 A: Qa {weak['q']:.3f} nC")
print(f"Ringing: peak {v_peak:.1f} V, Qa {ringing['q']:.3f} nC, lowest node {ringing['v_min']:.2f} V")
print(f"Silicon fall time {fall:.0f} ns: u1 {slow['u1']:.2f} V, drained after pinch-off "
      f"{drained:.3f} nC, Qa {slow['q']:.3f} nC")
print(f"Internal inductance {ind_nh} nH (damping 0.3 ohm), not started from steady conduction: Qa {coil['q']:.3f} nC")
print(f"100 K hotter silicon (rough 0.1 %/K): Va {va_hot:.1f} V, Qa {q_hot:.3f} nC")
print(f"Net leakage {leak_ua:.0f} uA over {off_us:.0f} us: {leak_ua*off_us*1e-3:.4f} nC")
print(f"Peak drain voltage / GaN rating of {RATING:.0f} V: {v_peak/RATING:.2f}")
print("verified")
```

It prints:

```
Threshold magnitude Vp 20 V, avalanche voltage Va 34 V
Bus 400 V, load 10 A, channel factor 0.15 A/V^2
Silicon C0 1000 pF, built-in 0.7 V
GaN gate-source: on 300 pF, off 80 pF
GaN drain-source: low-V 150 pF, high-V 30 pF
GaN drain-gate: low-V 60 pF, high-V 5 pF
Plate step at 60 V, width 8 V
External drain-ground 50 pF, avalanche slope 0.05 ohm
Q_DS(bus-Va) = 18.181 nC
Silicon part of Q_M(Va)-Q_M(Vp) = 2.244 nC
GaN gate part of Q_M(Va)-Q_M(Vp) = 1.120 nC
Q_M(Va)-Q_M(Vp) = 3.364 nC; Q_M(Va)-Q_M(0) = 15.577 nC
Avalanche charge if u1 = 0: 14.817 nC
I = 0.025 A: u1 = 0.926 V, Q_DS(u1) = 0.139 nC, Qa integrated 14.678, balance 14.678 nC
I = 0.1 A: u1 = 1.854 V, Q_DS(u1) = 0.278 nC, Qa integrated 14.539, balance 14.539 nC
I = 2 A: u1 = 8.379 V, Q_DS(u1) = 1.256 nC, Qa integrated 13.561, balance 13.561 nC
I = 10 A: u1 = 19.121 V, Q_DS(u1) = 2.863 nC, Qa integrated 11.954, balance 11.954 nC
I = 20 A: u1 = 27.607 V, Q_DS(u1) = 4.125 nC, Qa integrated 10.692, balance 10.692 nC
u1 ratio for fourfold current (0.1 A / 0.025 A): 2.003
On-state GaN voltage u0 at load: 1.682 V
Node voltage where channel saturation current equals load, Vp-sqrt(I/K): 11.84 V
Pinch-off at 1.63 ns, bus reached at 5.26 ns
Peak avalanche current 6.91 A
Avalanche energy 406.4 nJ, power 203.2 mW at 0.5 MHz
Bus voltage: necessary bound 56.5 V, critical 76.2 V, sufficient bound 321.6 V
At 0.97 critical: node 33.122 V, predicted 33.122 V, Qa 0.000 nC
At 1.03 critical: Qa 0.312 nC
90% of C_DS moved to ground: Qa 0.000 nC, node 22.58 V
Protecting capacitor C_X = 1058 pF
With 0.8 C_X at 0.1 A: Qa 2.260 nC
Ringing: peak 435.4 V, Qa 13.016 nC, lowest node 26.74 V
Silicon fall time 3 ns: u1 20.83 V, drained after pinch-off 0.000 nC, Qa 11.698 nC
Internal inductance 0.3 nH (damping 0.3 ohm), not started from steady conduction: Qa 12.088 nC
100 K hotter silicon (rough 0.1 %/K): Va 37.4 V, Qa 11.108 nC
Net leakage 5 uA over 1 us: 0.0050 nC
Peak drain voltage / GaN rating of 650 V: 0.67
verified
```
